# Where Adiabatic Elimination Fails in Two-Photon Excitation with Dephasing: a numerical check

```python
"""Where does adiabatic elimination fail in two-photon excitation?

Ladder g -> i -> f, one Gaussian pulse, exact two-photon resonance.
RESULT UNDER TEST: with e = P_f(three-level)/P_f(eliminated) - 1, a weak
field and a large intermediate detuning D give e = K/D^2, where K depends on
pulse width and dephasing only.  The failure detuning is the largest D at
which |e| = 0.1; it is located by integrating both density matrices.

Symbols (hbar = 1, energies in eV, times in 1/eV unless converted):
  delta   intermediate detuning, E_i - E_g - photon energy
  rabi    peak Rabi energy of both steps, dipole times field amplitude
  width   s in the field envelope exp(-t^2 / 2 s^2)
  decay   3x3 matrix of decay rates of density-matrix elements
  sigma, gamma   rms and inverse correlation time of coloured level noise
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfcx, wofz

HBAR = sc.hbar / sc.e * 1e15                 # eV fs
TOLERANCE = 0.1                              # error that counts as failure
FWHM_FS = 100.0                              # intensity FWHM
WIDTH = FWHM_FS / (2 * np.sqrt(np.log(2))) / HBAR
DEPHASING = 0.02                             # g-i coherence decay, eV
CORRELATION_FS = 20.0
WAVELENGTH_NM = 780.0
INDEX = 1.5
DIPOLE_DEBYE = 5.0
TEMPERATURE = 300.0
LOSS_FS = 100.0
WEAK = 1e-3                                  # weak-field Rabi energy, eV

LEVEL_SHIFT = np.array([0.0, 1.0, 2.0])      # response of g, i, f to the noise
GAP = LEVEL_SHIFT[:, None] - LEVEL_SHIFT[None, :]
WHITE = DEPHASING * GAP**2
NONE = np.zeros((3, 3))
GROUND = np.diag([1.0, 0.0, 0.0])


def propagate(h0, m1, m2, decay, width, depth=0, sigma=0.0, gamma=0.0,
              steps=2400, span=(-5.0, 5.0), start=GROUND):
    """RK4 for a batch with H = h0 + f m1 + f^2 m2; time in units of width.

    depth > 0 adds auxiliary matrices that treat exponentially correlated
    Gaussian level noise; depth = 0 is the ordinary master equation.
    """
    scale = np.asarray(width, float)[:, None, None, None]
    h0, m1, m2 = [scale * m[:, None].astype(complex) for m in (h0, m1, m2)]
    order = np.arange(depth + 1)[:, None, None]
    loss = scale * (decay[:, None] + gamma * order)
    link = scale * (1j * sigma * GAP * np.sqrt(order[1:]))
    rho = np.zeros((len(h0), depth + 1, 3, 3), complex)
    rho[:, 0] = start

    def hamiltonian(t):
        f = np.exp(-t * t / 2)
        return h0 + f * m1 + f * f * m2

    def rate(h, r):
        product = h @ r
        out = -1j * (product - product.conj().swapaxes(-1, -2)) - loss * r
        if depth:
            out[:, :-1] -= link * r[:, 1:]
            out[:, 1:] -= link * r[:, :-1]
        return out

    dt = (span[1] - span[0]) / steps
    h_start = hamiltonian(span[0])
    for n in range(steps):
        t = span[0] + n * dt
        h_mid, h_end = hamiltonian(t + dt / 2), hamiltonian(t + dt)
        k1 = rate(h_start, rho)
        k2 = rate(h_mid, rho + dt / 2 * k1)
        k3 = rate(h_mid, rho + dt / 2 * k2)
        k4 = rate(h_end, rho + dt * k3)
        rho = rho + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        h_start = h_end
    return rho[:, 0]


def run(delta, rabi, decay, width=WIDTH, **options):
    """Final density matrices of the three-level and eliminated models."""
    delta, rabi, width = [np.ravel(x).astype(float) for x in
                          np.broadcast_arrays(delta, rabi, width)]
    n = len(delta)
    decay = np.broadcast_to(decay, (n, 3, 3))
    h0, m1, m2 = [np.zeros((2 * n, 3, 3)) for _ in range(3)]
    h0[:, 1, 1] = np.tile(delta, 2)
    for j, k in ((0, 1), (1, 0), (1, 2), (2, 1)):
        m1[:n, j, k] = rabi / 2
    for j in (0, 2):
        for k in (0, 2):
            m2[n:, j, k] = -rabi**2 / (4 * delta)
    rho = propagate(h0, m1, m2, np.concatenate([decay, decay]),
                    np.tile(width, 2), **options)
    return rho[:n], rho[n:]


def upper(rho):
    return rho[:, 2, 2].real


def relative_error(full, reduced):
    return upper(full) / upper(reduced) - 1


def law_parts(width, g1, g2, g3):
    """Bandwidth, stepwise and remaining parts of K (eV^2)."""
    i2, i4 = width * np.sqrt(np.pi), width * np.sqrt(np.pi / 2)
    q = np.pi * width**2 / 2 * erfcx(g3 * width / np.sqrt(2))
    rest = g1 * g2 - g1**2 - g2**2 + ((g1 + g2) * i4
           - (i4 - g3 * q) * ((g1 + g2) / 2 - g3 / 4)) / q
    return 1 / width**2, g1 * g2 * i2**2 / q, rest


def failure_detuning(grid, error):
    """Outermost detuning at which |error| equals the tolerance."""
    k = np.nonzero(np.abs(error) >= TOLERANCE)[0][-1]
    assert k < len(grid) - 1, "scan does not reach the valid region"
    sign = np.sign(error[k])
    curve = CubicSpline(np.log(grid), error)
    return np.exp(brentq(lambda x: sign * curve(x) - TOLERANCE,
                         np.log(grid[k]), np.log(grid[k + 1])))


# Weak-field law against full integration, several widths and dephasing sets
cases = [(WIDTH, DEPHASING, DEPHASING, 4 * DEPHASING, WEAK),
         (WIDTH, DEPHASING, DEPHASING, 4 * DEPHASING, 2 * WEAK),
         (WIDTH / 2, 0.03, 0.03, 0.03, WEAK),
         (WIDTH, 0.01, 0.04, 0.05, WEAK),
         (WIDTH, 0.0, 0.0, 0.0, WEAK)]
decays = np.array([[[0, a, c], [a, 0, b], [c, b, 0]]
                   for _, a, b, c, _ in cases])
full, reduced = run(1.0, np.array([c[4] for c in cases]), decays,
                    np.array([c[0] for c in cases]))
k_numeric = relative_error(full, reduced)    # detuning is 1 eV
k_law = np.array([sum(law_parts(*c[:4])) for c in cases])
assert np.allclose(k_numeric, k_law, rtol=0.02), (k_numeric, k_law)
wing = WEAK**2 * DEPHASING * WIDTH * np.sqrt(np.pi) / 2
assert abs(full[0, 1, 1].real / wing - 1) < 0.01

# Coherent limit: Faddeeva result and first strong-field correction
z = np.array([2.0, 2.5, 4.0])
coherent = run(np.append(z / WIDTH, 0.5), np.array([1e-4] * 3 + [0.02]), NONE)
error_coherent = relative_error(*coherent)
assert np.allclose(error_coherent[:3], np.pi * z**2 * abs(wofz(z))**2 - 1,
                   atol=5e-4), error_coherent
strong_law = (1 / WIDTH**2 - 0.02**2 / np.sqrt(2)) / 0.5**2
assert abs(error_coherent[3] / strong_law - 1) < 0.03
coherent_fail = brentq(lambda x: np.pi * x**2 * abs(wofz(x))**2
                       - 1 - TOLERANCE, 3, 10) / WIDTH

# Scan in detuning for the weak limit and for real intensities
intensity = np.array([0.001, 0.01, 0.03, 0.1, 0.3])          # TW/cm2
field = np.sqrt(2 * intensity * 1e16 / (sc.epsilon_0 * sc.c * INDEX))
rabi_list = DIPOLE_DEBYE * 1e-21 / sc.c / sc.e * field
drives = np.append(WEAK, rabi_list)
grid = np.geomspace(0.03, 1.5, 36)
scan = relative_error(*run(grid[None, :], drives[:, None], WHITE))
scan = scan.reshape(len(drives), len(grid))
located = np.array([failure_detuning(grid, row) for row in scan])
at_root = relative_error(*run(located, drives, WHITE))
assert np.all(abs(abs(at_root) - TOLERANCE) < 5e-3), at_root
law_fail = np.sqrt(k_law[0] / TOLERANCE)
assert abs(located[0] / law_fail - 1) < 0.03
halved = relative_error(*run(located[0], WEAK, WHITE, steps=4800))[0]
assert abs(halved - at_root[0]) < 1e-4

# Populations at the main intensity, and a separate integrator
main_rabi = rabi_list[3]
shown = np.array([0.3, 0.5, 1.0, 1.5])
full_main, reduced_main = run(shown, main_rabi, WHITE)
assert np.allclose(np.trace(full_main, axis1=1, axis2=2), 1, atol=1e-10)
assert np.linalg.eigvalsh(full_main).min() > -1e-9
slices = 1000
step = 10 * WIDTH / slices
vector = GROUND.astype(complex).ravel()
identity = np.eye(3)
for n in range(slices):
    envelope = np.exp(-((n + 0.5) * step - 5 * WIDTH)**2 / (2 * WIDTH**2))
    c = main_rabi * envelope / 2
    h = np.array([[0, c, 0], [c, shown[0], c], [0, c, 0]])
    liouvillian = (-1j * (np.kron(h, identity) - np.kron(identity, h.T))
                   - np.diag(WHITE.ravel()))
    vector = expm(liouvillian * step) @ vector
assert abs(vector[8].real / upper(full_main)[0] - 1) < 1e-3

# Bath memory: coloured noise with the same zero-frequency dephasing
gamma = HBAR / CORRELATION_FS
sigma = np.sqrt(DEPHASING * gamma)
bath = dict(sigma=sigma, gamma=gamma)
zero = np.zeros((1, 3, 3))
superposition = 0.5 * np.array([[1, 0, 1], [0, 0, 0], [1, 0, 1]])
free = propagate(zero, zero, zero, zero, np.array([WIDTH]), depth=12,
                 steps=300, span=(0.0, 0.3), start=superposition, **bath)
gt = gamma * 0.3 * WIDTH
kubo = 0.5 * np.exp(-4 * (sigma / gamma)**2 * (gt + np.exp(-gt) - 1))
assert abs(free[0, 0, 2] - kubo) < 1e-5
grid_memory = np.geomspace(0.03, 1.5, 26)
full_mem, reduced_mem = run(grid_memory, WEAK, NONE, depth=12, **bath)
memory_fail = failure_detuning(grid_memory,
                               relative_error(full_mem, reduced_mem))
deeper = relative_error(*run(memory_fail, WEAK, NONE, depth=18, **bath))[0]
assert abs(abs(deeper) - TOLERANCE) < 5e-3, deeper
far = grid_memory[-1]
wing_memory = (WEAK**2 * DEPHASING * WIDTH * np.sqrt(np.pi) / (2 * far**2)
               * gamma**2 / (gamma**2 + far**2))
assert abs(full_mem[-1, 1, 1].real / wing_memory - 1) < 0.05

# Loss from f during the pulse; the yield counts everything that reached f
loss = HBAR / LOSS_FS
sink = loss * np.array([[0, 0, 0.5], [0, 0, 0.5], [0.5, 0.5, 1.0]])
full_loss, reduced_loss = run(grid_memory, 5e-3, WHITE + sink)
reached = [1 - r[:, 0, 0].real - r[:, 1, 1].real
           for r in (full_loss, reduced_loss)]
loss_fail = failure_detuning(grid_memory, reached[0] / reached[1] - 1)

photon = sc.h * sc.c / (WAVELENGTH_NM * 1e-9) / sc.e
thermal = sc.k * TEMPERATURE / sc.e
uphill = 2 / (1 + np.exp(located[0] / thermal))
parts = law_parts(WIDTH, DEPHASING, DEPHASING, 4 * DEPHASING)

print(f"wavelength {WAVELENGTH_NM:.0f} nm, photon energy {photon:.3f} eV")
print(f"pulse FWHM {FWHM_FS:.0f} fs, s = {WIDTH * HBAR:.2f} fs")
print(f"s/hbar = {WIDTH:.2f} 1/eV")
print(f"refractive index {INDEX}, dipoles {DIPOLE_DEBYE:.1f} D")
print(f"dephasing gi, if, gf: {WHITE[0,1]:.3f} {WHITE[1,2]:.3f} "
      f"{WHITE[0,2]:.3f} eV")
print(f"gi dephasing time {HBAR / DEPHASING:.1f} fs")
print(f"failure tolerance {TOLERANCE:.2f}")
print("law test at 1 eV: K integrated, K formula (eV^2)")
for a, b in zip(k_numeric, k_law):
    print(f"  {a:.4e}  {b:.4e}")
print(f"K bandwidth part {parts[0]:.3e} eV^2")
print(f"K stepwise part  {parts[1]:.3e} eV^2")
print(f"K remaining part {parts[2]:.3e} eV^2")
print(f"weak-field failure detuning, formula    {law_fail:.4f} eV")
print(f"weak-field failure detuning, integrated {located[0]:.4f} eV")
for fs in (50.0, 200.0):
    k = sum(law_parts(WIDTH * fs / FWHM_FS, DEPHASING, DEPHASING,
                      4 * DEPHASING))
    print(f"  formula for a {fs:.0f} fs pulse: "
          f"{np.sqrt(k / TOLERANCE):.4f} eV")
print(f"no dephasing, weak field: {coherent_fail:.4f} eV")
print("I (TW/cm2), Rabi (eV), failure detuning (eV), signed e")
for i, r, d, e in zip(intensity, rabi_list, located[1:], at_root[1:]):
    print(f"  {i:.3f}  {r:.4f}  {d:.4f}  {e:+.3f}")
print(f"at {intensity[3]:.1f} TW/cm2: detuning (eV), "
      "P_f full, P_f eliminated, e, P_i")
for d, a, b, e, p in zip(shown, upper(full_main), upper(reduced_main),
                         relative_error(full_main, reduced_main),
                         full_main[:, 1, 1].real):
    print(f"  {d:.1f}  {a:.3e}  {b:.3e}  {e:+.4f}  {p:.3e}")
print(f"noise correlation time {CORRELATION_FS:.0f} fs, "
      f"rms {sigma:.4f} eV")
print(f"failure detuning with bath memory {memory_fail:.4f} eV")
print(f"P_i at {far:.1f} eV, memory/white noise: "
      f"{full_mem[-1,1,1].real / (wing / far**2):.2e}")
print(f"thermal uphill factor at {TEMPERATURE:.0f} K, weak-field "
      f"failure: {uphill:.2e}")
print(f"failure detuning with {LOSS_FS:.0f} fs loss from f: "
      f"{loss_fail:.4f} eV")
print(f"second path / main path amplitude at failure: "
      f"{located[0] / photon:.3f}")
print("PASS")
```

Output:

```
wavelength 780 nm, photon energy 1.590 eV
pulse FWHM 100 fs, s = 60.06 fs
s/hbar = 91.24 1/eV
refractive index 1.5, dipoles 5.0 D
dephasing gi, if, gf: 0.020 0.020 0.080 eV
gi dephasing time 32.9 fs
failure tolerance 0.10
law test at 1 eV: K integrated, K formula (eV^2)
  1.0420e-02  1.0429e-02
  1.0414e-02  1.0429e-02
  5.8728e-03  5.8810e-03
  6.1671e-03  6.1797e-03
  1.1944e-04  1.2012e-04
K bandwidth part 1.201e-04 eV^2
K stepwise part  7.451e-03 eV^2
K remaining part 2.858e-03 eV^2
weak-field failure detuning, formula    0.3229 eV
weak-field failure detuning, integrated 0.3219 eV
  formula for a 50 fs pulse: 0.2720 eV
  formula for a 200 fs pulse: 0.4189 eV
no dephasing, weak field: 0.0379 eV
I (TW/cm2), Rabi (eV), failure detuning (eV), signed e
  0.001  0.0074  0.3198  +0.100
  0.010  0.0233  0.3001  +0.100
  0.030  0.0404  0.2480  +0.100
  0.100  0.0738  0.1485  -0.100
  0.300  0.1278  0.4344  -0.100
at 0.1 TW/cm2: detuning (eV), P_f full, P_f eliminated, e, P_i
  0.3  5.413e-02  5.500e-02  -0.0158  7.992e-02
  0.5  2.035e-02  2.043e-02  -0.0039  3.262e-02
  1.0  5.173e-03  5.177e-03  -0.0007  8.632e-03
  1.5  2.306e-03  2.306e-03  -0.0003  3.878e-03
noise correlation time 20 fs, rms 0.0257 eV
failure detuning with bath memory 0.0624 eV
P_i at 1.5 eV, memory/white noise: 4.83e-04
thermal uphill factor at 300 K, weak-field failure: 7.83e-06
failure detuning with 100 fs loss from f: 0.3491 eV
second path / main path amplitude at failure: 0.202
PASS
```
